# Thickness-Driven Sign Change of Perpendicular Magnetoresistance in a Spin Valve: a program that tests the result

```python
"""Sign change of perpendicular-current giant magnetoresistance.

Result under test: for two magnets F1, F2 in a two-channel series circuit,
    A*(R_AP - R_P) = 4*D1*D2/S,
D = (bulk asymmetry)*(thickness) + 2*(interface asymmetry) for each magnet,
S = sum of all layer and interface resistances times area.
Channel resistances are 2*r*(1 -+ a), a = asymmetry, minus for majority.
With bulk asymmetry -100 nOhm m and +0.25 fOhm m^2 per interface in F1,
the sign changes at t0 = 5 nm. With spin diffusion length l in F1 the zero
moves to 2*l*artanh(t0/(2*l)), and disappears for l <= t0/2.
The independent road is nodal analysis (Kirchhoff) of a resistor network.
Units inside: nm, nOhm m, fOhm m^2 (1 nOhm m * 1 nm = 0.001 fOhm m^2).
"""
import numpy as np
from scipy.constants import e, hbar
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.optimize import brentq

INF = np.inf
BULK1, FACE1 = -100.0, 0.25       # asymmetry terms of F1
RHO1, RFACE1 = 250.0, 0.5         # resistivity and interface resistance of F1
RHO2, BETA2, T2 = 75.0, 0.45, 10.0
RFACE2, GAMMA2 = 0.5, 0.75
RHO_CU, T_SPACER, T_OUTER = 5.0, 10.0, 5.0


def piece(r_total, asym, thickness_over_l, cells):
    """Cells of one layer: resistance, asymmetry, spin-flip shunt."""
    r = r_total / cells
    shunt = (thickness_over_l / cells) ** 2 / (4 * r)
    return np.tile([r, asym, shunt], (cells, 1))


def magnet(t, rho, bulk, r_face, face, l, flip, sign, cells):
    side = piece(r_face, sign * face / r_face, flip, 20)
    body = piece(rho * t / 1000, sign * bulk / rho, t / l, cells)
    return np.vstack([side, body, side])


def network_resistance(rows):
    """Area resistance from node potentials; both channels joined at ends."""
    r, a, g = rows.T
    up, down = 1 / (2 * r * (1 - a)), 1 / (2 * r * (1 + a))
    shunt = (g[:-1] + g[1:]) / 2
    m = len(shunt)
    band = np.zeros((3, 2 * m))
    band[2, 0::2] = up[:-1] + up[1:] + shunt
    band[2, 1::2] = down[:-1] + down[1:] + shunt
    band[1, 1::2] = -shunt
    band[0, 2::2] = -up[1:-1]
    band[0, 3::2] = -down[1:-1]
    source = np.zeros(2 * m)
    source[0], source[1] = up[0], down[0]
    v = solveh_banded(band, source)
    return 1 / (up[0] * (1 - v[0]) + down[0] * (1 - v[1]))


def states(t, l1=INF, l2=INF, l_cu=INF, flip=0.0, bulk=BULK1, rho=RHO1,
           left=T_OUTER, t2=T2, twin=False, cells=200):
    """Network values of A*R_P and A*R_AP."""
    def copper(d):
        return piece(RHO_CU * d / 1000, 0.0, d / l_cu, 20)
    first = magnet(t, rho, bulk, RFACE1, FACE1, l1, flip, 1, cells)
    result = []
    for sign in (1, -1):
        if twin:
            second = magnet(t, rho, bulk, RFACE1, FACE1, l1, flip, sign, cells)
        else:
            second = magnet(t2, RHO2, BETA2 * RHO2, RFACE2, GAMMA2 * RFACE2,
                            l2, flip, sign, cells)
        result.append(network_resistance(np.vstack(
            [copper(left), first, copper(T_SPACER), second, copper(T_OUTER)])))
    return result


def change(t, **options):
    parallel, antiparallel = states(t, **options)
    return antiparallel - parallel


def crossing(**options):
    return brentq(lambda t: change(t, **options), 1.0, 20.0, xtol=1e-10)


# Closed formulas of the series-resistor model
def d_first(t):
    return BULK1 * t / 1000 + 2 * FACE1


d_second = BETA2 * RHO2 * T2 / 1000 + 2 * GAMMA2 * RFACE2
r_copper = RHO_CU * (T_SPACER + 2 * T_OUTER) / 1000
s_second = RHO2 * T2 / 1000 + 2 * RFACE2


def s_first(t):
    return RHO1 * t / 1000 + 2 * RFACE1


def s_total(t):
    return s_first(t) + s_second + r_copper


t0 = 2 * FACE1 / abs(BULK1) * 1000
for t in (1.0, 2.0, 5.0, 8.0, 10.0, 20.0):
    p, ap = states(t)
    assert abs(p - s_total(t) + (d_first(t) + d_second)**2 / s_total(t)) < 1e-7
    assert abs(ap - s_total(t) + (d_first(t) - d_second)**2 / s_total(t)) < 1e-7
    assert abs(ap - p - 4 * d_first(t) * d_second / s_total(t)) < 1e-7

# Sign change and its slope
root_series = crossing()
assert abs(root_series - 5.0) < 1e-5 and abs(t0 - 5.0) < 1e-12
assert change(4.9) > 0 > change(5.1)
slope = 4 * BULK1 / 1000 * d_second / s_total(t0)
slope_network = (change(t0 + 0.01) - change(t0 - 0.01)) / 0.02
assert abs(slope_network - slope) < 1e-5

# Identical magnets: zero is touched, not crossed
twin_values = {t: change(t, twin=True) for t in (3.0, 5.0, 8.0)}
for t, value in twin_values.items():
    assert abs(value - 4 * d_first(t)**2 / (2 * s_first(t) + r_copper)) < 1e-7
assert twin_values[3.0] > 0.01 and twin_values[8.0] > 0.01

# Spin relaxation in every layer; mesh error of the root is below 1e-3 nm
relax = dict(l2=40.0, l_cu=200.0)
shifted = {}
for l in (3.0, 5.0, 10.0, 20.0):
    shifted[l] = crossing(l1=l, **relax)
    assert abs(shifted[l] - 2 * l * np.arctanh(t0 / (2 * l))) < 2e-3
assert abs(shifted[20.0] - t0 * (1 + t0**2 / (12 * 20.0**2))) < 1e-3
other_surroundings = crossing(l1=5.0, l2=15.0, l_cu=100.0, left=300.0, t2=25.0)
assert abs(other_surroundings - shifted[5.0]) < 1e-4
short_l = [change(t, l1=2.0, **relax) for t in (2.0, 5.0, 10.0, 20.0, 30.0)]
assert min(short_l) > 1e-3
mesh_shift = crossing(l1=5.0, cells=400, **relax) - shifted[5.0]
assert abs(mesh_shift) < 1e-3

# Other neglected effects
flip_root = crossing(l1=5.0, flip=0.25, **relax)
assert flip_root > shifted[5.0]
weak_root = crossing(bulk=0.8 * BULK1)
assert abs(weak_root - t0 / 0.8) < 1e-5
warm_root = crossing(rho=RHO1 + 100.0)
assert abs(warm_root - t0) < 1e-5
warm_change = change(2.0, rho=RHO1 + 100.0)

# Free-electron mean free path from the Fermi-surface integral
k_fermi = 13e9
surface = quad(lambda c: 2 * np.pi * k_fermi**2 * c**2, -1, 1)[0]
rho_lambda = 4 * np.pi**3 * hbar / (e**2 * surface)
assert abs(rho_lambda * e**2 * k_fermi**2 / (3 * np.pi**2 * hbar) - 1) < 1e-10
free_path = rho_lambda / (RHO1 * 1e-9) * 1e9

pillar_width = 100.0
pillar_area = np.pi * (pillar_width * 1e-9)**2 / 4

print("INPUTS (rough model values)")
print(f"F1 bulk asymmetry term: {BULK1:.0f} nOhm m")
print(f"F1 asymmetry per interface: {FACE1:.2f} fOhm m^2")
print(f"F1 rho*: {RHO1:.0f} nOhm m, beta: {BULK1/RHO1:.2f}")
print(f"F1 r*: {RFACE1:.2f} fOhm m^2, gamma: {FACE1/RFACE1:.2f}")
print(f"F2 rho*: {RHO2:.0f} nOhm m, beta: {BETA2:.2f}, t: {T2:.0f} nm")
print(f"F2 r*: {RFACE2:.2f} fOhm m^2, gamma: {GAMMA2:.2f}")
print(f"Cu resistivity: {RHO_CU:.0f} nOhm m")
print(f"Cu spacer: {T_SPACER:.0f} nm, each outer Cu: {T_OUTER:.0f} nm")
print("SERIES-RESISTOR MODEL")
print(f"F1 interface sum: {2*FACE1:.2f} fOhm m^2")
print(f"D2: {d_second:.4f} fOhm m^2")
print(f"S2: {s_second:.3f}, Cu total: {r_copper:.3f} fOhm m^2")
print(f"crossing, formula: {t0:.4f} nm")
print(f"crossing, network: {root_series:.4f} nm")
print(f"slope at crossing: {slope:.4f} fOhm m^2 per nm")
for t in (2.0, 5.0, 10.0):
    p, ap = states(t)
    dr = 0.0 if abs(ap - p) < 1e-7 else ap - p
    print(f"t = {t:.0f} nm: D1 = {d_first(t) + 0.0:.3f}, "
          f"S = {s_total(t):.3f} fOhm m^2")
    print(f"  AR_P = {p:.4f}, AR_AP = {ap:.4f} fOhm m^2")
    print(f"  A dR = {dr:.4f} fOhm m^2, dR/R_P = {100*dr/p:.2f} %")
    print(f"  dR of pillar = {dr*1e-15/pillar_area*1e3:.1f} mOhm")
print(f"pillar diameter: {pillar_width:.0f} nm")
print("IDENTICAL MAGNETS, both of thickness t")
for t, value in twin_values.items():
    print(f"t = {t:.0f} nm: A dR = {abs(value):.4f} fOhm m^2")
print("SPIN RELAXATION (F2 l = 40 nm, Cu l = 200 nm)")
for l, root in shifted.items():
    print(f"F1 l = {l:.0f} nm: crossing network {root:.3f} nm, "
          f"formula {2*l*np.arctanh(t0/(2*l)):.3f} nm")
print(f"least l for a crossing: {t0/2:.2f} nm")
print(f"l = 2 nm, t = 30 nm: A dR = {short_l[-1]:.4f} fOhm m^2")
print(f"l = 5 nm, other surroundings: {other_surroundings:.3f} nm")
print(f"l = 5 nm, mesh doubled, shift: {mesh_shift:.1e} nm")
for t in (2.0, 10.0):
    print(f"l = 5 nm, t = {t:.0f} nm: A dR = "
          f"{change(t, l1=5.0, **relax):.4f} fOhm m^2")
print("OTHER NEGLECTED EFFECTS")
print(f"l = 5 nm, interface flip 0.25: crossing {flip_root:.3f} nm")
print(f"no flip, bulk term 20 % weaker: crossing {weak_root:.3f} nm")
print(f"no flip, F1 rho* +100 nOhm m: crossing {warm_root:.3f} nm")
print(f"  and A dR at 2 nm = {warm_change:.4f} fOhm m^2")
print(f"free-electron k_F: {k_fermi*1e-9:.0f} per nm")
print(f"F1 mean free path, estimate: {free_path:.1f} nm")
print("verified")
```

It prints:

```
INPUTS (rough model values)
F1 bulk asymmetry term: -100 nOhm m
F1 asymmetry per interface: 0.25 fOhm m^2
F1 rho*: 250 nOhm m, beta: -0.40
F1 r*: 0.50 fOhm m^2, gamma: 0.50
F2 rho*: 75 nOhm m, beta: 0.45, t: 10 nm
F2 r*: 0.50 fOhm m^2, gamma: 0.75
Cu resistivity: 5 nOhm m
Cu spacer: 10 nm, each outer Cu: 5 nm
SERIES-RESISTOR MODEL
F1 interface sum: 0.50 fOhm m^2
D2: 1.0875 fOhm m^2
S2: 1.750, Cu total: 0.100 fOhm m^2
crossing, formula: 5.0000 nm
crossing, network: 5.0000 nm
slope at crossing: -0.1061 fOhm m^2 per nm
t = 2 nm: D1 = 0.300, S = 3.350 fOhm m^2
  AR_P = 2.7753, AR_AP = 3.1649 fOhm m^2
  A dR = 0.3896 fOhm m^2, dR/R_P = 14.04 %
  dR of pillar = 49.6 mOhm
t = 5 nm: D1 = 0.000, S = 4.100 fOhm m^2
  AR_P = 3.8115, AR_AP = 3.8115 fOhm m^2
  A dR = 0.0000 fOhm m^2, dR/R_P = 0.00 %
  dR of pillar = 0.0 mOhm
t = 10 nm: D1 = -0.500, S = 5.350 fOhm m^2
  AR_P = 5.2855, AR_AP = 4.8789 fOhm m^2
  A dR = -0.4065 fOhm m^2, dR/R_P = -7.69 %
  dR of pillar = -51.8 mOhm
pillar diameter: 100 nm
IDENTICAL MAGNETS, both of thickness t
t = 3 nm: A dR = 0.0444 fOhm m^2
t = 5 nm: A dR = 0.0000 fOhm m^2
t = 8 nm: A dR = 0.0590 fOhm m^2
SPIN RELAXATION (F2 l = 40 nm, Cu l = 200 nm)
F1 l = 3 nm: crossing network 7.194 nm, formula 7.194 nm
F1 l = 5 nm: crossing network 5.493 nm, formula 5.493 nm
F1 l = 10 nm: crossing network 5.108 nm, formula 5.108 nm
F1 l = 20 nm: crossing network 5.026 nm, formula 5.026 nm
least l for a crossing: 2.50 nm
l = 2 nm, t = 30 nm: A dR = 0.0738 fOhm m^2
l = 5 nm, other surroundings: 5.493 nm
l = 5 nm, mesh doubled, shift: -2.4e-05 nm
l = 5 nm, t = 2 nm: A dR = 0.3517 fOhm m^2
l = 5 nm, t = 10 nm: A dR = -0.1790 fOhm m^2
OTHER NEGLECTED EFFECTS
l = 5 nm, interface flip 0.25: crossing 5.844 nm
no flip, bulk term 20 % weaker: crossing 6.250 nm
no flip, F1 rho* +100 nOhm m: crossing 5.000 nm
  and A dR at 2 nm = 0.3676 fOhm m^2
free-electron k_F: 13 per nm
F1 mean free path, estimate: 2.9 nm
verified
```
